**Percolation threshold of overlapping spherical pores**

For equal pores of diameter $D$ and number density $n$, the program uses $\eta=\pi nD^3/6$ and the covered volume $\phi=1-e^{-\eta}$. It asserts the covered-volume formula and the mean neighbour number $8\eta$ against random configurations, and the shortest-chain operator against random step vectors. Symbolic algebra confirms the inequality behind the lower bound $\eta_c\ge2/9$, and the cell geometry behind the upper bound $(13\pi/6)\ln3$ is computed from hexagon corners. Periodic simulations extrapolated to zero threshold spread give $\eta_c=0.345\pm0.002$ and $\phi_c=0.292\pm0.002$, with statistical errors only. The program asserts that this porosity lies within 0.012 of 0.29, and that open cubes fail to span at $\eta=0.28$ and span at $\eta=0.40$. Ordered nonoverlapping pores of 2.0 nm diameter keep walls of 0.73 nm at the threshold porosity and 0.28 nm at 50 percent. For overlapping pores of the same diameter, counting walls thinner than 0.2 nm as open lowers the threshold porosity to about 0.23.

## Numerical verification

```python
"""Percolation of equal overlapping spherical pores, and isolated pores.

Result under test: Poisson-placed overlapping spheres form an infinite
network near covered volume phi_c = 0.29. The reduced density eta is
number density times single-sphere volume; phi = 1 - exp(-eta).
Rigorous bounds: 2/9 <= eta_c <= (13*pi/6)*log(3).
Nonoverlapping pores can have the same porosity without any connection.
D is the pore diameter. Lengths in tests are in units of D or of the box.
"""
import numpy as np
import sympy as sp
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

rng = np.random.default_rng(73129)


def cluster_labels(number, pairs):
    graph = coo_matrix((np.ones(len(pairs), dtype=np.int8),
                        (pairs[:, 0], pairs[:, 1])), shape=(number, number))
    return connected_components(graph, directed=False)[1]


def wrapping_thresholds(centres, mean_number, eta_lo, eta_hi,
                        radii=None, steps=9):
    """Reduced densities at which a cluster winds around x, y and z.

    Centres lie in a periodic unit box. Radii are relative, with mean
    cube one. Each axis has a double copy of the box; an edge crossing
    that axis changes copy, so winding joins a pore to its own copy.
    """
    n = len(centres)
    if radii is None:
        radii = np.ones(n)
    volume_factor = mean_number * np.pi / 6
    cutoff = (eta_hi / volume_factor) ** (1 / 3) * radii.max()
    pairs = cKDTree(centres, boxsize=1.0).query_pairs(
        cutoff, output_type="ndarray")
    i, j = pairs[:, 0], pairs[:, 1]
    delta = centres[i] - centres[j]
    image = np.rint(delta)
    distance = np.linalg.norm(delta - image, axis=1)
    edge_eta = volume_factor * (2 * distance / (radii[i] + radii[j])) ** 3
    useful = edge_eta < eta_hi
    i, j, edge_eta = i[useful], j[useful], edge_eta[useful]
    crosses = (image[useful].T != 0).astype(int)[:, None, :]
    axis = np.arange(3)[:, None, None]
    sheet = np.arange(2)[None, :, None]
    start = n * (2 * axis + sheet) + i
    end = n * (2 * axis + (sheet ^ crosses)) + j
    low, high = np.full(3, eta_lo), np.full(3, eta_hi)
    for _ in range(steps):
        middle = (low + high) / 2
        keep = np.broadcast_to(
            edge_eta[None, None, :] < middle[:, None, None], start.shape)
        edges = np.column_stack((start[keep], end[keep]))
        labels = cluster_labels(6 * n, edges).reshape(3, 2, n)
        wraps = (labels[:, 0] == labels[:, 1]).any(axis=1)
        high = np.where(wraps, middle, high)
        low = np.where(wraps, low, middle)
    # A threshold stuck at a bracket edge would not be a measured value.
    assert np.all(low > eta_lo) and np.all(high < eta_hi)
    return (low + high) / 2


# Covered volume, neighbour number and mean cluster size by simulation.
eta_test = 0.12
mean_test = 20000
centres = rng.random((rng.poisson(mean_test), 3))
diameter = (6 * eta_test / (np.pi * mean_test)) ** (1 / 3)
tree = cKDTree(centres, boxsize=1.0)
pairs = tree.query_pairs(diameter, output_type="ndarray")
neighbours = 2 * len(pairs) / len(centres)
assert abs(neighbours - 8 * eta_test) < 0.05
sizes = np.bincount(cluster_labels(len(centres), pairs))
mean_cluster = np.sum(sizes.astype(float) ** 2) / len(centres)
eta_cover = 0.35
radius_cover = (6 * eta_cover / (np.pi * mean_test)) ** (1 / 3) / 2
covered = np.mean(tree.query(rng.random((60000, 3)))[0] < radius_cover)
cover_formula = 1 - np.exp(-eta_cover)
assert abs(covered - cover_formula) < 0.012

# Shortest-chain transfer operator, from its angular definition.
x, w = np.polynomial.legendre.leggauss(300)
x, w = (x + 1) / 2, w / 2
R, S = x[:, None], x[None, :]
angle_fraction = np.clip((1 - (1 - R**2 - S**2) / (2 * R * S)) / 2, 0, 1)
measure = 3 * x**2 * w
operator = angle_fraction * measure[None, :]
root = np.sqrt(measure)
eigenvalue = np.linalg.eigvalsh(
    root[:, None] * angle_fraction * root[None, :])[-1]
one = np.ones_like(x)
assert np.max(abs(operator @ one - (3 * x / 4 - x**3 / 16))) < 2e-4
second = measure @ (operator @ one)
third = measure @ (operator @ (operator @ one))
assert abs(second - 17 / 32) < 1e-4
# Random step vectors test the operator without its angular reduction.
vectors = rng.normal(size=(3, 200000, 3))
vectors /= np.linalg.norm(vectors, axis=2, keepdims=True)
vectors *= rng.random((3, 200000, 1)) ** (1 / 3)
first_open = np.linalg.norm(vectors[0] + vectors[1], axis=1) > 1
second_open = np.linalg.norm(vectors[1] + vectors[2], axis=1) > 1
assert abs(first_open.mean() - second) < 0.006
third_sampled = np.mean(first_open & second_open)
assert abs(third_sampled - third) < 0.006
chain_bound = 1 + 8 * eta_test * (measure @ np.linalg.solve(
    np.eye(len(x)) - 8 * eta_test * operator, one))
assert 1 + 8 * eta_test < mean_cluster < chain_bound

# Exact proof that the trial function bounds the operator by 9/16.
r, s = sp.symbols("r s", positive=True)
trial = s - sp.Rational(4, 15) * s**2
applied = sp.cancel(sp.integrate(
    sp.expand(s * trial * ((r + s)**2 - 1)), (s, 1 - r, 1)) * 3 / (4 * r))
applied_numeric = sp.lambdify(r, applied, "numpy")(x)
assert np.max(abs(operator @ (x - 4 * x**2 / 15) - applied_numeric)) < 2e-4
margin = sp.Poly(sp.cancel(
    (sp.Rational(9, 16) * trial.subs(s, r) - applied) / r), r)
assert margin.count_roots(0, 1) == 0 and margin.eval(1) > 0
assert 17 / 32 < eigenvalue < 9 / 16
eta_lower = 2 / 9

# Hexagonal cells: greatest distance between points of adjacent cells.
height = 1 / np.sqrt(3)
side = np.sqrt((1 - height**2) / 13)
angles = np.pi / 6 + np.arange(6) * np.pi / 3
hexagon = side * np.column_stack((np.cos(angles), np.sin(angles)))
adjacent = hexagon + np.array([np.sqrt(3) * side, 0])
planar = np.linalg.norm(hexagon[:, None] - adjacent[None], axis=2).max()
assert abs(np.hypot(planar, height) - 1) < 1e-12
polygon_x, polygon_y = hexagon.T
cell_volume = height * abs(np.sum(
    polygon_x * np.roll(polygon_y, -1)
    - polygon_y * np.roll(polygon_x, -1))) / 2
assert abs(cell_volume - 1 / 13) < 1e-12
directions = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
previous = (-1, 0)
choices = sum(p != previous and
              (p[0] - previous[0], p[1] - previous[1]) not in directions
              for p in directions)
assert choices == 3
eta_upper = np.pi / 6 * np.log(choices) / cell_volume

# Periodic threshold distributions and extrapolation to zero spread.
plans = [(800, 260, 0.12, 0.75), (2500, 130, 0.17, 0.60),
         (8000, 50, 0.20, 0.52)]
samples = []
for mean_number, repeats, lower, upper in plans:
    samples.append(np.array([
        wrapping_thresholds(rng.random((rng.poisson(mean_number), 3)),
                            mean_number, lower, upper)
        for _ in range(repeats)]))


def extrapolate(groups):
    means = np.array([g.mean() for g in groups])
    spreads = np.array([g.std(ddof=1) for g in groups])
    weights = np.sqrt([len(g) for g in groups]) / spreads
    slope, intercept = np.polyfit(spreads, means, 1, w=weights)
    return intercept, slope, means, spreads


eta_c, shift_slope, means, spreads = extrapolate(samples)
resampled = [extrapolate([g[rng.integers(len(g), size=len(g))]
                          for g in samples])[0] for _ in range(300)]
eta_error = np.std(resampled, ddof=1)
phi_c = 1 - np.exp(-eta_c)
phi_error = (1 - phi_c) * eta_error
assert eta_lower < eta_c < eta_upper
assert phi_error < 0.006 and abs(phi_c - 0.29) < 0.012

# Independent check: ordinary face-to-face spanning of an open cube.
cube_side = 30.0


def open_cube(eta):
    n = rng.poisson(eta * 6 / np.pi * cube_side**3)
    points = cube_side * rng.random((n, 3))
    links = cKDTree(points).query_pairs(1.0, output_type="ndarray")
    labels = cluster_labels(n, links)
    bottom = labels[points[:, 2] < 0.5]
    top = labels[points[:, 2] > cube_side - 0.5]
    return (len(np.intersect1d(bottom, top)) > 0,
            np.bincount(labels).max() / n)


eta_below, eta_above = 0.28, 0.40
below = [open_cube(eta_below) for _ in range(3)]
above = [open_cube(eta_above) for _ in range(3)]
assert not any(item[0] for item in below)
assert all(item[0] for item in above)

# Example inputs: rough typical porous SiO2 film and pore dimensions.
pore_nm, film_nm, leak_nm, molecule_nm = 2.0, 100.0, 0.2, 0.3
density_nm3 = eta_c / (np.pi * pore_nm**3 / 6)
box_sizes = np.array([(np.pi * p[0] / (6 * eta_c)) ** (1 / 3)
                      for p in plans])
power, log_prefactor = np.polyfit(np.log(box_sizes), np.log(spreads), 1)
assert power < 0
film_spread = np.exp(log_prefactor + power * np.log(film_nm / pore_nm))
film_phi_spread = (1 - phi_c) * film_spread

# Pore-size spread: uniform diameters from 0.7 to 1.3 times their mean.
mixed = []
mean_cube = (1.3**4 - 0.7**4) / (4 * 0.6)
for _ in range(40):
    n = rng.poisson(2500)
    radii = rng.uniform(0.7, 1.3, n) / mean_cube ** (1 / 3)
    mixed.append(wrapping_thresholds(
        rng.random((n, 3)), 2500, 0.17, 0.65, radii=radii))
mixed = np.array(mixed)
mixed_shift = (1 - phi_c) * (mixed.mean() - means[1])
mixed_error = (1 - phi_c) * np.hypot(
    mixed.mean(axis=1).std(ddof=1) / np.sqrt(len(mixed)),
    samples[1].mean(axis=1).std(ddof=1) / np.sqrt(len(samples[1])))

# Throat: nearest point of the union surface from the overlap centre.
separation = 0.8
theta = np.linspace(0, np.pi, 200001)
surface_x = separation / 2 + 0.5 * np.cos(theta)
surface_y = 0.5 * np.sin(theta)
throat_radius = np.hypot(surface_x, surface_y)[surface_x >= 0].min()
assert abs(2 * throat_radius - np.sqrt(1 - separation**2)) < 1e-4
eta_leak = eta_c * (pore_nm / (pore_nm + leak_nm))**3
eta_molecule = eta_c * (pore_nm**2 /
                        (pore_nm**2 - molecule_nm**2))**1.5
phi_leak = 1 - np.exp(-eta_leak)
phi_molecule = 1 - np.exp(-eta_molecule)

# Isolated face-centred cubic pores: wall found by neighbour search.
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array(list(np.ndindex(4, 4, 4)))
lattice = (cells[:, None] + basis[None]).reshape(-1, 3)
nearest = cKDTree(lattice, boxsize=4.0).query(lattice, k=2)[0][:, 1].min()


def ordered_wall(porosity):
    pore = (6 * porosity * 4**3 / (np.pi * len(lattice))) ** (1 / 3)
    wall = nearest / pore - 1
    formula = (np.pi / (3 * np.sqrt(2) * porosity)) ** (1 / 3) - 1
    assert wall > 0 and abs(wall - formula) < 1e-12
    return pore_nm * wall


wall_at_threshold = ordered_wall(phi_c)
high_porosity = 0.50
wall_at_high = ordered_wall(high_porosity)
packing_limit = np.pi / (3 * np.sqrt(2))


def random_isolated(number, porosity):
    """Random sequential placement, rejecting every overlap."""
    pore = (6 * porosity / (np.pi * number)) ** (1 / 3)
    placed = np.empty((0, 3))
    while len(placed) < number:
        trial_points = rng.random((200 + 5 * len(placed), 3))
        if len(placed):
            gaps = cKDTree(placed, boxsize=1.0).query(trial_points)[0]
            trial_points = trial_points[gaps >= pore]
        fresh = []
        for point in trial_points:
            if fresh:
                delta = np.array(fresh) - point
                delta -= np.rint(delta)
                if np.min(np.sum(delta**2, axis=1)) < pore**2:
                    continue
            fresh.append(point)
        if fresh:
            placed = np.vstack((placed, np.array(fresh)))
    return placed[:number]


isolated_number = 800
leak_walls = []
for _ in range(5):
    points = random_isolated(isolated_number, phi_c)
    thresholds = wrapping_thresholds(
        points, isolated_number, phi_c, 0.75)
    leak_walls.append(pore_nm * np.mean(
        (thresholds / phi_c) ** (1 / 3) - 1))
leak_walls = np.array(leak_walls)
assert leak_walls.min() > 0

print(f"test eta for neighbours and clusters: {eta_test:.2f}")
print(f"direct neighbours, simulated: {neighbours:.3f}")
print(f"direct neighbours, 8 eta: {8 * eta_test:.3f}")
print(f"mean cluster size, simulated: {mean_cluster:.3f} pores")
print(f"mean cluster size, chain bound: {chain_bound:.3f} pores")
print(f"test eta for covered volume: {eta_cover:.2f}")
print(f"covered volume, simulated: {covered:.4f}")
print(f"covered volume, formula: {cover_formula:.4f}")
print(f"two-step chain fraction: {second:.5f}")
print(f"three-step fraction, operator: {third:.4f}")
print(f"three-step fraction, random vectors: {third_sampled:.4f}")
print(f"chain operator eigenvalue: {eigenvalue:.5f}")
print(f"rigorous lower eta: {eta_lower:.4f}")
print(f"rigorous lower porosity: {1 - np.exp(-eta_lower):.4f}")
print(f"rigorous upper eta: {eta_upper:.3f}")
print(f"rigorous upper porosity: {1 - np.exp(-eta_upper):.5f}")
for plan, mean, spread, length in zip(plans, means, spreads, box_sizes):
    print(f"mean N {plan[0]}, boxes {plan[1]}, L/D {length:.1f}: "
          f"eta {mean:.4f}, spread {spread:.4f}")
print(f"slope of mean against spread: {shift_slope:.2f}")
print(f"extrapolated eta_c: {eta_c:.4f} +/- {eta_error:.4f}")
print(f"threshold porosity: {phi_c:.4f} +/- {phi_error:.4f}")
print(f"open cube side: {cube_side:.0f} D")
print(f"open cubes spanning at eta {eta_below:.2f}: "
      f"{sum(v[0] for v in below)} of {len(below)}")
print(f"largest cluster share there: {np.mean([v[1] for v in below]):.3f}")
print(f"open cubes spanning at eta {eta_above:.2f}: "
      f"{sum(v[0] for v in above)} of {len(above)}")
print(f"largest cluster share there: {np.mean([v[1] for v in above]):.3f}")
print(f"pore diameter: {pore_nm:.1f} nm")
print(f"film thickness: {film_nm:.0f} nm")
print(f"threshold pore density: {density_nm3:.4f} nm^-3")
print(f"spread exponent in L/D: {power:.2f}")
print(f"porosity spread, film-thickness cube: {film_phi_spread:.4f}")
print("pore-size range / mean: 0.7 to 1.3")
print(f"size-spread porosity shift: {mixed_shift:+.4f} "
      f"+/- {mixed_error:.4f}")
print(f"leaking wall: {leak_nm:.1f} nm")
print(f"threshold porosity with leaking walls: {phi_leak:.4f}")
print(f"molecule diameter: {molecule_nm:.1f} nm")
print(f"sufficient porosity for molecule: {phi_molecule:.4f}")
print(f"ordered isolated wall at phi_c: {wall_at_threshold:.3f} nm")
print(f"ordered isolated wall at {high_porosity:.2f}: "
      f"{wall_at_high:.3f} nm")
print(f"ordered packing limit: {packing_limit:.4f}")
print(f"random isolated pores per box: {isolated_number}")
print(f"random isolated boxes: {len(leak_walls)}")
print(f"random isolated leak wall: {leak_walls.mean():.3f} nm")
print(f"leak wall scatter between boxes: {leak_walls.std(ddof=1):.3f} nm")
print("tests ok")
```

It prints:

```
test eta for neighbours and clusters: 0.12
direct neighbours, simulated: 0.939
direct neighbours, 8 eta: 0.960
mean cluster size, simulated: 2.714 pores
mean cluster size, chain bound: 3.019 pores
test eta for covered volume: 0.35
covered volume, simulated: 0.2954
covered volume, formula: 0.2953
two-step chain fraction: 0.53125
three-step fraction, operator: 0.2986
three-step fraction, random vectors: 0.2986
chain operator eigenvalue: 0.55863
rigorous lower eta: 0.2222
rigorous lower porosity: 0.1993
rigorous upper eta: 7.478
rigorous upper porosity: 0.99943
mean N 800, boxes 260, L/D 10.7: eta 0.3617, spread 0.0332
mean N 2500, boxes 130, L/D 15.6: eta 0.3555, spread 0.0203
mean N 8000, boxes 50, L/D 23.0: eta 0.3516, spread 0.0132
slope of mean against spread: 0.50
extrapolated eta_c: 0.3451 +/- 0.0024
threshold porosity: 0.2918 +/- 0.0017
open cube side: 30 D
open cubes spanning at eta 0.28: 0 of 3
largest cluster share there: 0.014
open cubes spanning at eta 0.40: 3 of 3
largest cluster share there: 0.676
pore diameter: 2.0 nm
film thickness: 100 nm
threshold pore density: 0.0824 nm^-3
spread exponent in L/D: -1.20
porosity spread, film-thickness cube: 0.0036
pore-size range / mean: 0.7 to 1.3
size-spread porosity shift: +0.0015 +/- 0.0020
leaking wall: 0.2 nm
threshold porosity with leaking walls: 0.2284
molecule diameter: 0.3 nm
sufficient porosity for molecule: 0.3003
ordered isolated wall at phi_c: 0.728 nm
ordered isolated wall at 0.50: 0.280 nm
ordered packing limit: 0.7405
random isolated pores per box: 800
random isolated boxes: 5
random isolated leak wall: 0.229 nm
leak wall scatter between boxes: 0.014 nm
tests ok
```
